# Why silicon's conduction pair at X splits in zincblende: a numerical check

```python
"""
Result under test: in a diamond crystal every spinless level at X is at least
twofold degenerate, because inversion P (about a bond centre) and the twofold
rotation C (about the z axis through atom 1) anticommute there. An antisymmetric
form factor V_A (zincblende) breaks P and splits the lowest conduction pair by
2|Delta| to first order, Delta = <psi+|V_A|C psi+>, but leaves the upper valence
pair at X degenerate as long as spin-orbit coupling is neglected.
Symbols: a lattice constant; atoms 1, 2 at -tau, +tau, tau = a(1,1,1)/8;
V(G) = V_S cos(G.tau) + i V_A sin(G.tau); wave vectors K in units of 2 pi/a;
T = hbar^2 (2 pi/a)^2 / 2m; energies in eV; X = (1,0,0).
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

a_nm = 0.54
SYM = {3: -2.9, 8: 0.5, 11: 1.1}
ANTI = {3: 0.9, 4: 0.7, 11: 0.1}
T = (const.hbar * 2 * np.pi / (a_nm * 1e-9))**2 / (2 * const.m_e) / const.e
CUT = 24
TAU = np.ones(3) / 8


def waves(k, cutoff):
    """Integer wave vectors k+G with squared length up to cutoff."""
    found = []
    for g in itertools.product(range(-8, 9), repeat=3):
        if len({n % 2 for n in g}) == 1:
            K = np.array(g) + np.array(k)
            if K @ K <= cutoff:
                found.append(K)
    return np.array(found)


def potential(K, sym, anti):
    d = K[:, None, :] - K[None, :, :]
    g2 = (d**2).sum(axis=2)
    angle = np.pi / 4 * d.sum(axis=2)
    V = np.zeros(g2.shape, complex)
    for shell, v in sym.items():
        V += np.where(g2 == shell, v * np.cos(angle), 0)
    for shell, v in anti.items():
        V += np.where(g2 == shell, 1j * v * np.sin(angle), 0)
    return V


def hamiltonian(K, sym, anti, q=0.0):
    shifted = K + np.array([q, 0.0, 0.0])
    return np.diag(T * (shifted**2).sum(axis=1)) + potential(K, sym, anti)


def operation(K, R, centre):
    """Matrix of an order-two operation R about a centre (in units of a)."""
    R = np.array(R)
    shift = centre - R @ centre
    place = {tuple(v): i for i, v in enumerate(K)}
    M = np.zeros((len(K), len(K)), complex)
    for j, v in enumerate(K):
        M[place[tuple(R @ v)], j] = np.exp(2j * np.pi * (v @ shift))
    return M


def sector(H, C, sign):
    """Energies and states of H within the sector C = sign."""
    w, U = np.linalg.eigh((C + C.conj().T) / 2)
    B = U[:, w * sign > 0]
    E, v = np.linalg.eigh(B.conj().T @ H @ B)
    return E, B @ v


def scaled(form, s):
    return {shell: s * v for shell, v in form.items()}


# Structure factor against a direct Fourier integral of Gaussian atoms
n, width, amp = 24, 0.12, (1.0, 1.7)
u = np.arange(n) / n


def line(c):
    return sum(np.exp(-(u - c - m)**2 / (2 * width**2)) for m in range(-3, 4))


field = np.zeros((n, n, n))
for t in [(0, 0, 0), (0, .5, .5), (.5, 0, .5), (.5, .5, 0)]:
    for A, sign in zip(amp, (-1, 1)):
        p = np.array(t) + sign * TAU
        field += A * np.einsum('i,j,k->ijk', line(p[0]), line(p[1]), line(p[2]))
for G in [(1, 1, 1), (2, 0, 0), (2, 2, 0), (3, 1, 1)]:
    ex = [np.exp(-2j * np.pi * h * u) / n for h in G]
    direct = np.einsum('ijk,i,j,k->', field, *ex, optimize=True)
    g2, angle = sum(h * h for h in G), np.pi / 4 * sum(G)
    unit = 8 * (2 * np.pi)**1.5 * width**3 * np.exp(-2 * (np.pi * width)**2 * g2)
    vs, va = unit * (amp[0] + amp[1]) / 2, unit * (amp[0] - amp[1]) / 2
    assert abs(direct - vs * np.cos(angle) - 1j * va * np.sin(angle)) < 1e-10

# Symmetry operations at X
K = waves((1, 0, 0), CUT)
P = operation(K, -np.eye(3, dtype=int), np.zeros(3))
C = operation(K, np.diag([-1, -1, 1]), -TAU)
D = operation(K, np.diag([1, -1, -1]), -TAU)
M = operation(K, [[1, 0, 0], [0, 0, 1], [0, 1, 0]], -TAU)
C_atom2 = operation(K, np.diag([-1, -1, 1]), TAU)
H_dia = hamiltonian(K, SYM, {})
H_zb = hamiltonian(K, SYM, ANTI)


def commute(A, B):
    return np.abs(A @ B - B @ A).max() < 1e-9


assert np.abs(P @ C + C @ P).max() < 1e-9
assert np.abs(P @ C @ P - C_atom2).max() < 1e-9
assert np.abs(C_atom2 + C).max() < 1e-9
assert np.abs(M @ C @ M - D @ C).max() < 1e-9
assert commute(P, D)
assert all(commute(H_dia, S) for S in (P, C, D, M))
assert all(commute(H_zb, S) for S in (C, D, M)) and not commute(H_zb, P)
Kz = waves((0, 0, 1), CUT)
Pz = operation(Kz, -np.eye(3, dtype=int), np.zeros(3))
Cz = operation(Kz, np.diag([-1, -1, 1]), -TAU)
Dz = operation(Kz, np.diag([1, -1, -1]), -TAU)
assert commute(Pz, Cz) and np.abs(Pz @ Dz + Dz @ Pz).max() < 1e-9

# All levels pair up for arbitrary symmetric form factors
rng = np.random.default_rng(4)
for trial in range(3):
    random_sym = {s: rng.normal(scale=3) for s in (3, 8, 11, 16, 19)}
    E = np.linalg.eigvalsh(hamiltonian(K, random_sym, {}))
    assert np.abs(E[1::2] - E[0::2]).max() < 1e-8

E_dia, U_dia = np.linalg.eigh(H_dia)
E_zb = np.linalg.eigvalsh(H_zb)
assert abs(E_dia[5] - E_dia[4]) < 1e-9
assert E_dia[6] - E_dia[5] > 0.1 and E_dia[4] - E_dia[3] > 0.1
assert abs(E_zb[3] - E_zb[2]) < 1e-9 and E_zb[5] - E_zb[4] > 1e-3
for pair, value in ((U_dia[:, 4:6], 1), (U_dia[:, 2:4], -1)):
    assert np.abs(pair.conj().T @ D @ pair - value * np.eye(2)).max() < 1e-8

# First-order splitting from the diamond pair, shell by shell
pair = U_dia[:, 4:6]
parity, mix = np.linalg.eigh(pair.conj().T @ P @ pair)
assert np.allclose(parity, [-1, 1])
even = pair @ mix[:, 1]
odd = C @ even
part = {}
for shell, v in ANTI.items():
    W = potential(K, {}, {shell: v})
    element = even.conj() @ W @ odd
    assert abs(element.imag) < 1e-9
    assert abs(even.conj() @ W @ even) < 1e-9
    part[shell] = 2 * element.real
first_order = sum(part.values())


def signed_split(anti, basis=K, rotation=C):
    H = hamiltonian(basis, SYM, anti)
    return sector(H, rotation, 1)[0][2] - sector(H, rotation, -1)[0][2]


split = signed_split(ANTI)
assert abs(abs(split) - (E_zb[5] - E_zb[4])) < 1e-8
assert abs(signed_split(scaled(ANTI, -1)) + split) < 1e-8
rest = [signed_split(scaled(ANTI, s)) - s * first_order for s in (0.05, 0.1)]
assert abs(rest[1] / rest[0] - 8) < 0.4

# A nonzero V_A whose first-order splitting cancels
va3_zero = -ANTI[3] * (part[4] + part[11]) / part[3]
cancel = {3: va3_zero, 4: ANTI[4], 11: ANTI[11]}
assert abs(signed_split(scaled(cancel, 0.02))) < 0.02 * 0.02 * abs(part[4])

# Each split state has a node on one kind of atom
density = {}
for sign in (1, -1):
    E, U = sector(H_zb, C, sign)
    at = [abs(np.exp(2j * np.pi * (K @ (s * TAU))) @ U[:, 2])**2 for s in (-1, 1)]
    density[sign] = (E[2], at[0], at[1])
assert density[1][2] < 1e-12 < density[1][1]
assert density[-1][1] < 1e-12 < density[-1][2]

# Six plane waves: closed form against diagonalization
K6 = waves((1, 0, 0), 2)
assert len(K6) == 6
C6 = operation(K6, np.diag([-1, -1, 1]), -TAU)
H6 = hamiltonian(K6, SYM, ANTI)


def closed(sign, strength=1.0):
    s = sign * strength
    w = np.sqrt(2) * (SYM[3] + s * ANTI[3])
    return np.linalg.eigvalsh([[T + s * ANTI[4], w],
                               [w, 2 * T + SYM[8] + 2 * s * ANTI[4]]])


flat = 2 * T - SYM[8]
six = np.sort(np.concatenate([closed(1), closed(-1), [flat, flat]]))
assert np.allclose(six, np.linalg.eigvalsh(H6), atol=1e-9)
for sign in (1, -1):
    assert abs(sector(H6, C6, sign)[0][2] - closed(sign)[1]) < 1e-9
split6 = closed(1)[1] - closed(-1)[1]

# Dispersion along Gamma-X near X
alpha = 2 * T * abs(even.conj() @ (K[:, 0] * odd))
for s, q in ((0.0, 0.005), (0.1, 0.01)):
    E = np.linalg.eigvalsh(hamiltonian(K, SYM, scaled(ANTI, s), q))
    model = 2 * np.hypot(s * first_order / 2, alpha * q)
    assert abs((E[5] - E[4]) / model - 1) < 0.01


def valley(anti):
    def band(k):
        return np.linalg.eigvalsh(hamiltonian(K, SYM, anti, k - 1))[4]
    best = minimize_scalar(band, bounds=(0.6, 1.0), method='bounded',
                           options={'xatol': 1e-5})
    return best.x, best.fun, band(1.0) - best.fun


k_dia, e_min, depth_dia = valley({})
k_zb, _, depth_zb = valley(ANTI)
assert k_dia < 0.99 and depth_dia > 0
KG = waves((0, 0, 0), CUT)
top = np.linalg.eigvalsh(hamiltonian(KG, SYM, {}))[3]

# Neglected effects: spin-orbit coupling by atom-centred p projectors
PAULI = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1])]


def with_spin(basis, anti, strength):
    H = np.kron(hamiltonian(basis, SYM, anti), np.eye(2))
    f = np.exp(-(basis**2).sum(axis=1) / 8)
    d = basis[:, None, :] - basis[None, :, :]
    weight = np.outer(f, f) * np.cos(np.pi / 4 * d.sum(axis=2))
    cross = np.cross(basis[:, None, :], basis[None, :, :])
    for i in range(3):
        H = H + np.kron(-1j * strength * weight * cross[:, :, i], PAULI[i])
    return np.linalg.eigvalsh(H)


target = 0.04
trial_E = with_spin(KG, {}, 0.01)
strength = 0.01 * target / (trial_E[7] - trial_E[2])
E_gamma = with_spin(KG, {}, strength)
so_gamma = E_gamma[7] - E_gamma[2]
assert abs(E_gamma[7] - E_gamma[4]) < 1e-8 and abs(so_gamma / target - 1) < 0.05
E_so = with_spin(K, {}, strength)
assert E_so[11] - E_so[8] < 1e-8
E_so_zb = with_spin(K, ANTI, strength)
assert E_so_zb[9] - E_so_zb[8] < 1e-8 and E_so_zb[11] - E_so_zb[10] < 1e-8
so_change = (E_so_zb[10] - E_so_zb[8]) - abs(split)

K_big = waves((1, 0, 0), 36)
C_big = operation(K_big, np.diag([-1, -1, 1]), -TAU)
basis_change = abs(signed_split(ANTI, K_big, C_big)) - abs(split)
assert abs(basis_change) < 0.02
more = dict(ANTI)
more[3] *= 1.1
sensitivity = abs(signed_split(more)) - abs(split)

print(f"lattice constant a = {a_nm:.2f} nm")
print("V_S shells 3, 8, 11 =", *[f"{v:.1f}" for v in SYM.values()], "eV")
print("V_A shells 3, 4, 11 =", *[f"{v:.1f}" for v in ANTI.values()], "eV")
print(f"kinetic unit T = {T:.4f} eV")
print(f"plane waves at X = {len(K)}")
print("Diamond, energies from the valence top at Gamma:")
print("  X levels 1-6 =", *[f"{e - top:.4f}" for e in E_dia[:6]], "eV")
print(f"  conduction minimum = {e_min - top:.4f} eV")
print(f"  minimum at k = {k_dia:.3f} x 2pi/a")
print(f"  depth below X = {1e3 * depth_dia:.1f} meV")
print(f"  slope alpha at X = {alpha:.4f} eV per 2pi/a")
print("Zincblende, same energy zero (diamond valence top):")
print("  X levels 1-6 =", *[f"{e - top:.4f}" for e in E_zb[:6]], "eV")
print("Signed splitting E(C=+1) - E(C=-1):")
for shell, value in part.items():
    print(f"  first order, shell {shell} = {value:.4f} eV")
print(f"  first order, total = {first_order:.4f} eV")
print(f"  full diagonalization = {split:.4f} eV")
print(f"  V_A3 for first-order cancellation = {va3_zero:.3f} eV")
for sign in (1, -1):
    e, n1, n2 = density[sign]
    print(f"State C={sign:+d}: energy = {e - top:.4f} eV")
    print(f"  density/mean at atom 1 = {n1:.4f}, atom 2 = {n2:.4f}")
print("Six-wave model, absolute energies:")
print(f"  diamond pair = {closed(1, 0.0)[1]:.4f} eV")
print(f"  C=+1: {closed(1)[1]:.4f} eV, C=-1: {closed(-1)[1]:.4f} eV")
print(f"  signed splitting = {split6:.4f} eV")
print(f"  unsplit valence pair = {flat:.4f} eV")
print(f"Zincblende minimum (0.6 to 1): k = {k_zb:.3f} x 2pi/a")
print(f"  depth below X = {1e3 * depth_zb:.2f} meV")
print("Neglected effects:")
print(f"  spin-orbit splitting at Gamma = {1e3 * so_gamma:.2f} meV")
print(f"  diamond X spread with spin-orbit < 1e-5 meV: {E_so[11] - E_so[8] < 1e-8}")
print(f"  spin-orbit change of X splitting = {1e3 * so_change:.3f} meV")
print(f"  larger basis ({len(K_big)} waves) change = {1e3 * basis_change:.2f} meV")
print(f"  change for V_A3 up 10% = {1e3 * sensitivity:.1f} meV")
print(f"  thermal energy at 300 K = {300e3 * const.k / const.e:.2f} meV")
print("done: every assertion held")
```

Output:

```
lattice constant a = 0.54 nm
V_S shells 3, 8, 11 = -2.9 0.5 1.1 eV
V_A shells 3, 4, 11 = 0.9 0.7 0.1 eV
kinetic unit T = 5.1582 eV
plane waves at X = 116
Diamond, energies from the valence top at Gamma:
  X levels 1-6 = -8.4677 -8.4677 -3.0262 -3.0262 0.9406 0.9406 eV
  conduction minimum = 0.8083 eV
  minimum at k = 0.853 x 2pi/a
  depth below X = 132.3 meV
  slope alpha at X = 1.8209 eV per 2pi/a
Zincblende, same energy zero (diamond valence top):
  X levels 1-6 = -10.4703 -7.3295 -3.2982 -3.2982 0.7258 1.2409 eV
Signed splitting E(C=+1) - E(C=-1):
  first order, shell 3 = -1.2855 eV
  first order, shell 4 = 1.6651 eV
  first order, shell 11 = 0.1260 eV
  first order, total = 0.5057 eV
  full diagonalization = 0.5151 eV
  V_A3 for first-order cancellation = 1.254 eV
State C=+1: energy = 1.2409 eV
  density/mean at atom 1 = 1.1606, atom 2 = 0.0000
State C=-1: energy = 0.7258 eV
  density/mean at atom 1 = 0.0000, atom 2 = 1.5674
Six-wave model, absolute energies:
  diamond pair = 12.9696 eV
  C=+1: 13.2924 eV, C=-1: 12.8555 eV
  signed splitting = 0.4369 eV
  unsplit valence pair = 9.8163 eV
Zincblende minimum (0.6 to 1): k = 1.000 x 2pi/a
  depth below X = -0.00 meV
Neglected effects:
  spin-orbit splitting at Gamma = 39.95 meV
  diamond X spread with spin-orbit < 1e-5 meV: True
  spin-orbit change of X splitting = 0.002 meV
  larger basis (222 waves) change = -0.97 meV
  change for V_A3 up 10% = -123.4 meV
  thermal energy at 300 K = 25.85 meV
done: every assertion held
```
